# Time-constant maps from distributed levels and relaxation energies: limits and scaling

## 1. Model and conventions

- Ensemble: one hydroxyl E′ centre per melt-quench silica cell. An ab initio calculation on each cell supplies one pair $(R,\Delta)$.
- State 1: neutral centre plus a hole at the Fermi level of the reservoir. State 2: positive centre. Capture is 1→2, emission is 2→1.
- $\Delta$ = minimum energy of state 2 minus that of state 1. $R>0$ is the relaxation energy.
- Equal curvatures, with coordinate $q$ scaled so that the minima lie at 0 and 1:
$$V_1=Rq^2,\qquad V_2=R(q-1)^2+\Delta .$$
- Classical passage over the crossing point, with one fixed prefactor $\tau_0$ and degeneracy factors of one: $\tau_{c,e}=\tau_0\,e^{\varepsilon_{c,e}/kT}$.

The curves cross at $q_\times=(R+\Delta)/2R$, which lies between the minima if $|\Delta|<R$. Hence
$$\varepsilon_c=\frac{(R+\Delta)^2}{4R},\qquad \varepsilon_e=\frac{(R-\Delta)^2}{4R}.$$

Subtracting the barriers, and adding their roots for $|\Delta|<R$, gives
$$\Delta=\varepsilon_c-\varepsilon_e,\qquad R=(\sqrt{\varepsilon_c}+\sqrt{\varepsilon_e})^2 .$$

The Jacobian of this inverse is
$$J=\left|\frac{\partial(R,\Delta)}{\partial(\varepsilon_c,\varepsilon_e)}\right|=\frac{R}{\sqrt{\varepsilon_c\varepsilon_e}}=\frac{4}{1-(\Delta/R)^2}.$$

With $f(R,\Delta)$ the density of the ensemble, the map density in $(\ln\tau_c,\ln\tau_e)$ is $(kT)^2 J f$.

## 2. Dimensional analysis

Take independent Gaussians with means $R_0,\Delta_0$ and standard deviations $s_R,s_\Delta$, restricted to $|\Delta|<R$. Five energies, including $kT$, leave four groups:
$$r=\frac{\Delta_0}{R_0},\quad a=\frac{s_R}{R_0},\quad b=\frac{s_\Delta}{R_0},\quad \theta=\frac{kT}{R_0}.$$

- The map of $\tau/\tau_0$ depends on these four groups.
- Scaling every energy, $kT$ included, by one factor leaves the map unchanged.
- Changing $\tau_0$ shifts the map along its diagonal and leaves its shape unchanged.
- Reversing the sign of $\Delta_0$ exchanges capture and emission.

## 3. Small spreads

For a narrow density well inside $|\Delta|<R$, neglect the truncation and linearise about the means:
$$\delta\varepsilon_c=\frac{1-r^2}{4}\,\delta R+\frac{1+r}{2}\,\delta\Delta,\qquad
\delta\varepsilon_e=\frac{1-r^2}{4}\,\delta R-\frac{1-r}{2}\,\delta\Delta .$$

Therefore
$$\sigma_{c,e}^2=\frac{(1-r^2)^2s_R^2}{16}+\frac{(1\pm r)^2s_\Delta^2}{4},$$
$$\mathrm{cov}=\frac{(1-r^2)^2s_R^2}{16}-\frac{(1-r^2)s_\Delta^2}{4}.$$

The upper sign belongs to capture. The standard deviation of $\ln\tau_{c,e}$ is $\sigma_{c,e}/kT$.

**Centre, $r\to0$.**
$$\sigma_{c,e}^2=\frac{s_R^2}{16}+\frac{s_\Delta^2}{4}\pm\frac{r s_\Delta^2}{2}+O(r^2),\qquad
\mathrm{cov}=\frac{s_R^2}{16}-\frac{s_\Delta^2}{4}+O(r^2).$$

**Next order in the spreads.** The second derivatives of $\varepsilon_c$ shift its mean by
$$\frac{s_\Delta^2+r^2s_R^2}{4R_0}.$$
At $r=0$, the term $\Delta^2/4R$ adds to $\sigma_c^2$
$$\frac{s_\Delta^2(s_\Delta^2-s_R^2)}{8R_0^2}.$$

**Ratio of spreads.** At $r=0$, with $\lambda=s_R/s_\Delta$, the correlation coefficient is
$$C=\frac{\lambda^2-4}{\lambda^2+4}=
\begin{cases}-1+\lambda^2/2+\dots&\lambda\to0\\ \;\;\,1-8/\lambda^2+\dots&\lambda\to\infty\end{cases}$$
Level disorder stretches the map across the diagonal; relaxation disorder stretches it along the diagonal. For general $|r|<1$ the covariance changes sign at $s_R=2s_\Delta/\sqrt{1-r^2}$.

## 4. Relaxation energy against level

For one defect,
$$\varepsilon_c=\frac R4+\frac\Delta2+\frac{\Delta^2}{4R}.$$

- $R\gg|\Delta|$: $\varepsilon_c\to R/4$, with leading correction $\Delta/2$. Here $J=4+4(\Delta/R)^2+\dots$
- $R\to\Delta>0$: $\varepsilon_e\to(R-\Delta)^2/4\Delta$ and $\varepsilon_c=\Delta+\varepsilon_e$.
- $\Delta\to-R$: with $\eta=1+\Delta/R$, $J=2/\eta+1+O(\eta)$.

The terms $R/4$ and $|\Delta|/2$ are equal at $R=2|\Delta|$. The leading forms $4$ and $2/\eta$ of $J$ meet at the same ratio.

**Ensemble near the edge, $r\to-1$.** Put $\delta=1+r$ and $s_u^2=s_R^2+s_\Delta^2$. Drop the restriction on $\Delta$ here and keep the crossing energy as $\varepsilon_c$ for $\Delta<-R$ too. Then $\varepsilon_c\simeq u^2/4R_0$, where $u=R+\Delta$ is Gaussian with mean $\delta R_0$, so
$$\sigma_c^2\simeq\frac{\delta^2s_u^2}{4}+\frac{s_u^4}{8R_0^2}.$$
The linear and quadratic parts are equal at $\delta_\times=s_u/(\sqrt2R_0)$. At that point a fraction 0.240 of the Gaussian lies beyond $\Delta=-R$.

## 5. Large spreads

The restriction $|\Delta|<R$ now matters. Set $\Delta_0=0$ and vary one spread at a time.

**Large $s_\Delta$, with $R=R_0$ fixed.** The levels become uniform on $(-R_0,R_0)$. Expanding the Gaussian weight to first order in $1/b^2$,
$$\frac{\sigma_c^2}{R_0^2}=\frac1{45}\left(4-\frac{11}{21\,b^2}+\dots\right).$$
The spread saturates. The small-spread line $s_\Delta/2$ meets the plateau at $s_\Delta=4R_0/(3\sqrt5)$.

**Large $s_R$, with $\Delta=0$ fixed.** Now $\varepsilon_c=R/4$ with $R>0$. Let $z=R_0/s_R$, and let $\phi$ and $\Phi$ be the standard normal density and distribution function. The truncated Gaussian gives
$$\frac{16\sigma_c^2}{s_R^2}=1-z\ell-\ell^2,\qquad \ell=\frac{\phi(z)}{\Phi(z)}.$$

- $z\to\infty$: $1-z\phi(z)+\dots$
- $z\to0$: $1-\dfrac2\pi+\sqrt{\dfrac2\pi}\left(\dfrac4\pi-1\right)z+\dots$

The ratio is midway between its two limits at $z=$ 1.18.

## 6. Temperature

Let the parameters be independent of $T$. A single defect has an exponentially distributed capture time $t$ with mean $\tau_c$, so $\ln t=\ln\tau_c+\ln w$, where $w$ is a unit exponential variable. Since $\mathrm{var}(\ln w)=\pi^2/6$,
$$\mathrm{var}(\ln t)=\left(\frac{\sigma_c}{kT}\right)^2+\frac{\pi^2}{6}.$$

- Low $T$: standard deviation $\dfrac{\sigma_c}{kT}+\dfrac{\pi^2kT}{12\,\sigma_c}+\dots$
- High $T$: standard deviation $\dfrac{\pi}{\sqrt6}+\dfrac{\sqrt6\,\sigma_c^2}{2\pi(kT)^2}+\dots$

Barrier disorder and single-defect randomness contribute equally at $kT_\times=\sqrt6\,\sigma_c/\pi$.

## 7. Numbers for a model silica ensemble

Assumed parameters: $R_0=$ 2.5 eV, $s_R=$ 0.3 eV, $s_\Delta=$ 0.25 eV, $\tau_0=$ 10⁻¹⁰ s, and two assumed level positions, $\Delta_0=0$ and 0.5 eV. The temperature is 400 K. All results below belong to this model.

| Linearised quantity | $\Delta_0=0$ | $\Delta_0=$ 0.5 eV |
|---|---:|---:|
| $\varepsilon_c$ at the means (eV) | 0.625 | 0.900 |
| $\varepsilon_e$ at the means (eV) | 0.625 | 0.400 |
| $\sigma_c$ (eV) | 0.146 | 0.166 |
| $\sigma_e$ (eV) | 0.146 | 0.123 |
| Correlation coefficient | −0.471 | −0.479 |
| $\tau_c$ at the means (s) | 0.00749 | 21.9 |
| $\tau_e$ at the means (s) | 0.00749 | 1.10 × 10⁻⁵ |
| Standard deviation of $\log_{10}\tau_c$ | 1.84 | 2.10 |

At $\Delta_0=$ 0.5 eV, at most a fraction 1.52 × 10⁻⁷ of the unrestricted Gaussian violates $|\Delta|<R$. The leading shift of the mean capture barrier is 6.61 meV. At $\Delta_0=0$, the leading correction changes $\sigma_c^2$ by −0.162 percent.

| Crossover | Location in the model |
|---|---:|
| $R/4$ against $\lvert\Delta\rvert/2$, at $R=R_0$ | $\lvert\Delta\rvert=$ 1.25 eV |
| Covariance changes sign, $\Delta_0=0$ | $s_R=$ 0.500 eV |
| Linear against quadratic edge spread | $\Delta_0=$ −2.22 eV |
| Saturation with $s_\Delta$ | $s_\Delta=$ 1.49 eV |
| Truncation midpoint with $s_R$ | $s_R=$ 2.12 eV |
| Barrier against single-defect randomness, $\Delta_0=0$ | $T=$ 1320 K |

Both level positions lie on the large-$R$ side of the first crossover. Since $s_R<2s_\Delta$, the barriers are anticorrelated: a slower capture tends to accompany a faster emission. At 400 K barrier disorder contributes more to the variance of $\ln t$ than single-defect randomness does.